**Argon breakdown with equal cyclotron and collision frequencies**

The program examines the replacement of pressure $p$ by $p\sqrt{1+h^2}$, where $h$ is the cyclotron frequency divided by the collision frequency. For a gap $d=1$ cm and secondary yield $\gamma=0.01$, the rule with $h=1$ changes the calculated breakdown voltage from 267 to 223 V at $pd=0.5$ Torr cm and from 296 to 346 V at 5 Torr cm. It asserts that the closed voltage formula, the minimum and the crossing agree with direct numerical solutions, and that the lowering at 0.5 Torr cm reverses when $\gamma$ passes its computed limit. Free-flight averages are compared with the drift formulas. A two-term calculation of the electron energy distribution confirms the pressure rule for a constant collision frequency, the energy balance per ion pair, and the sign of the change in ionization for argon cross sections. The output shows that the rule underestimates the ionization coefficient in the magnetic field by about 1% at low $pd$ and 12% at high $pd$, relative to the direct two-term values. These are growth rates in time divided by the drift velocity, with equal energy sharing after ionization, and not spatial growth coefficients. It also gives the effects of collisionless electron return to the cathode and of the distance needed to gain the ionization energy; neither reverses the signs in the cases asserted.

## Program and output

```python
# Result under test: in a transverse magnetic field B, argon at pressure p acts
# as if at p*sqrt(1+h^2), h = cyclotron frequency / collision frequency.
# At h = 1 this lowers the breakdown voltage at pd = 0.5 Torr cm and raises it
# at 5 Torr cm, for secondary yield gamma = 0.01 and gap d = 1 cm.
# Ionization fit: alpha/p = C exp(-D (p/E)^n), alpha in 1/cm, E in V/cm.
# L = ln(1+1/gamma); x = p*d in Torr cm; s = pressure factor sqrt(1+h^2).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, m = sc.e, sc.m_e
gap_cm, gamma, gas_temperature = 1.0, 0.01, 300.0
s = np.sqrt(2.0)
main_fit = (29.2, 26.6, 0.5)
paschen_fit = (12.0, 180.0, 1.0)
U_exc, U_ion = 11.5, 15.8       # thresholds of the cross-section fits, eV


def load(g):
    return np.log(1 + 1 / g)


def voltage_formula(x, fit, g=gamma):
    C, D, n = fit
    return x * (D / np.log(C * x / load(g))) ** (1 / n)


def alpha_fit(E, p, fit):
    C, D, n = fit
    return p * C * np.exp(-D * (p / E) ** n)


def voltage_root(p, fit, g=gamma, delay=False):
    # Direct solution of the self-sustaining condition, optionally with the
    # distance needed to gain the ionization energy removed from the gap.
    def excess(V):
        E = V / gap_cm
        length = gap_cm - (U_ion / E if delay else 0.0)
        return g * np.expm1(alpha_fit(E, p, fit) * length) - 1
    return brentq(excess, 20.0, 1e5, xtol=1e-9)


# Mean drift from free flights, in units where qE/m = 1 and nu = 1.
for h in (1.0, 2.5):
    forward = quad(lambda t: np.exp(-t) * (1 - np.cos(h*t)) / h**2,
                   0, 50, limit=300)[0]
    sideways = quad(lambda t: np.exp(-t) * (t - np.sin(h*t)/h) / h,
                    0, 50, limit=300)[0]
    assert abs(forward - 1 / (1 + h*h)) < 1e-7
    assert abs(sideways - h / (1 + h*h)) < 1e-7
    if h == 1.0:
        lateral_cm = gap_cm * sideways / forward


# Analytic fits to argon cross sections, in m^2, energy e in eV.
def sigma_exc(e):
    y = np.maximum(e - U_exc, 0)
    return 1e-20 * (0.034*y**1.1*(1+(e/15)**2.8)/(1+(e/23)**5.5)
                    + 0.023*y/(1+e/80)**1.9)


def sigma_ion(e):
    y = np.maximum(e - U_ion, 0)
    return 1e-20 * (970*y/(70+e)**2 + 0.06*y**2*np.exp(-e/9))


def sigma_momentum(e):
    a = 6 / (1 + e/0.1 + (e/0.6)**2)**3.3
    b = 1.1*e**1.4/(1+(e/15)**1.2)/np.sqrt(1+(e/5.5)**2.5+(e/60)**4.1)
    elastic = abs(a-b) + 0.05/(1+e/10)**2 + 0.01*e**3/(1+(e/12)**6)
    return 1e-20*elastic + sigma_exc(e) + sigma_ion(e)


def gas_density(p):
    return p * sc.torr / (sc.k * gas_temperature)


def speed(e):
    return np.sqrt(2 * q * e / m)


def kinetic(E, p, wc, e_max, cells=500, constant_nu=None):
    # Two-term energy distribution as an eigenproblem for growth in time;
    # E in V/m. Electrons share the energy equally after ionization, and the
    # growth rate is left out of the momentum-loss frequency. Here alpha is
    # the growth rate over the drift velocity, not a spatial growth coefficient.
    de = e_max / cells
    eps = (np.arange(cells) + 0.5) * de
    edge = np.arange(1, cells) * de
    N = gas_density(p)
    if constant_nu is None:
        nu = N * sigma_momentum(edge) * speed(edge)
    else:
        nu = np.full(cells - 1, constant_nu)
    w = (2/3) * (q/m) * nu / (nu**2 + wc**2) * edge**1.5
    to_f = 1 / (np.sqrt(eps) * de)
    up, down = E*E*w/de*to_f[:-1], E*E*w/de*to_f[1:]
    M = np.zeros((cells, cells))
    k = np.arange(cells - 1)
    M[k+1, k] += up
    M[k, k] -= up
    M[k, k+1] += down
    M[k+1, k+1] -= down
    rate_exc = N * sigma_exc(eps) * speed(eps)
    rate_ion = N * sigma_ion(eps) * speed(eps)
    for rate, U, electrons in ((rate_exc, U_exc, 1), (rate_ion, U_ion, 2)):
        for i in np.flatnonzero(rate > 0):
            pos = max((eps[i] - U) / electrons / de - 0.5, 0.0)
            j = int(pos)
            part = pos - j
            M[j, i] += electrons * rate[i] * (1 - part)
            M[j+1, i] += electrons * rate[i] * part
            M[i, i] -= rate[i]
    values, vectors = np.linalg.eig(M)
    top = np.argmax(values.real)
    n = np.abs(vectors[:, top].real)
    n /= n.sum()
    f = n * to_f
    drift = -E * np.sum(w * np.diff(f))
    diffusion = np.sum(w * (f[1:] + f[:-1]) / 2) * de
    alpha = values[top].real / drift
    return dict(alpha=alpha/100, drift=drift, mean=np.sum(eps*n),
                exc=U_exc*np.sum(rate_exc*n)/np.sum(rate_ion*n),
                gradient=alpha*diffusion/drift)


def return_fraction(E, B, p, e0):
    # Probability that an electron emitted normally with energy e0 (eV)
    # completes its cycloid back to the cathode without a collision.
    wc, u, v0 = q*B/m, E/B, speed(e0)
    end = 2*np.pi - 2*np.arctan(v0/u)

    def collisions(t):
        height = (v0*np.sin(t) + u*(1-np.cos(t))) / wc
        e = max(e0 + E*height, 0.0)
        return gas_density(p) * sigma_momentum(e) * speed(e) / wc
    return np.exp(-quad(collisions, 0, end, limit=300)[0])


# Closed formulas for voltage, minimum and crossing against direct solutions.
special = {}
for name, fit in (("main", main_fit), ("Paschen", paschen_fit)):
    C, D, n = fit
    for p in (0.5, 5.0):
        for factor in (1.0, s):
            direct = voltage_root(factor*p, fit)
            assert abs(direct/voltage_formula(factor*p*gap_cm, fit)-1) < 1e-7
    x0 = load(gamma) / C
    x_min = x0 * np.exp(1/n)
    found = minimize_scalar(lambda x: voltage_formula(x, fit),
                            bounds=(1.1*x0, 10*x_min), method="bounded",
                            options={"xatol": 1e-9})
    assert abs(found.x/x_min - 1) < 1e-4
    u_cross = np.exp(np.log(s) / (s**n - 1))
    x_cross = x0 * u_cross
    crossing = brentq(lambda x: voltage_formula(s*x, fit)
                      - voltage_formula(x, fit), 1.05*x0, 5*x_min)
    assert abs(crossing/x_cross - 1) < 1e-7
    g_max = 1 / np.expm1(C * 0.5 * gap_cm / u_cross)
    assert voltage_root(s*0.5, fit, 0.95*g_max) < voltage_root(
        0.5, fit, 0.95*g_max)
    assert voltage_root(s*0.5, fit, 1.05*g_max) > voltage_root(
        0.5, fit, 1.05*g_max)
    special[name] = (x_min, x_cross, g_max)

print(f"gap {gap_cm:.1f} cm; gas {gas_temperature:.0f} K; gamma {gamma}")
print(f"ln(1+1/gamma) = {load(gamma):.4f}; pressure factor = {s:.4f}")
print("main fit C, D, n:", *main_fit, "(cm, Torr, V units)")
print("Paschen fit C, D, n:", *paschen_fit, "(cm, Torr, V units)")
for name, (a, b, c) in special.items():
    print(f"{name}: minimum {a:.3f}, crossing {b:.3f} Torr cm")
    print(f"{name}: largest gamma for lowering at 0.5 = {c:.4f}")
print(f"sideways drift across gap for constant nu at h=1: {lateral_cm:.2f} cm")

for p, e_max, sign in ((0.5, 300.0, -1), (5.0, 80.0, 1)):
    V0, VB = voltage_root(p, main_fit), voltage_root(s*p, main_fit)
    P0, PB = voltage_root(p, paschen_fit), voltage_root(s*p, paschen_fit)
    T0 = voltage_root(p, main_fit, delay=True)
    TB = voltage_root(s*p, main_fit, delay=True)
    for before, after in ((V0, VB), (P0, PB), (T0, TB)):
        assert sign * (after - before) > 0
    assert max(V0/(p*gap_cm), VB/(s*p*gap_cm)) < 700

    E = 100 * V0 / gap_cm
    free = kinetic(E, p, 0.0, e_max)
    nu = q * E / (m * free["drift"])
    B = m * nu / q
    mag = kinetic(E, p, nu, e_max)
    equivalent = kinetic(E, s*p, 0.0, e_max)
    # For the same effective electron yield at the cathode, more ionization
    # at the same voltage means a lower breakdown voltage.
    assert sign * (mag["alpha"] - free["alpha"]) < 0
    assert mag["exc"] > free["exc"]
    for state in (free, mag):
        cost = U_ion + state["mean"] + state["exc"]
        assert abs(cost / (E/100/state["alpha"]) - 1) < 0.01
    # The pressure rule must hold when the collision frequency is constant.
    c1 = kinetic(E, p, nu, e_max, 250, nu)["alpha"]
    c2 = kinetic(E, s*p, 0.0, e_max, 250, s*nu)["alpha"]
    assert abs(c1/c2 - 1) < 1e-5
    coarse = kinetic(E, p, 0.0, e_max, 250)["alpha"]
    grid_change = abs(coarse/free["alpha"] - 1)
    assert grid_change < 0.05     # halving the resolution of the energy grid

    back0 = return_fraction(E, B, p, 0.0)
    back3 = return_fraction(E, B, p, 3.0)
    VR = voltage_root(s*p, main_fit, gamma*(1-back3))
    assert sign * (VR - V0) > 0

    print(f"--- pd = {p*gap_cm:.1f} Torr cm, p = {p:.1f} Torr ---")
    print(f"effective pd = {s*p*gap_cm:.4f} Torr cm")
    print(f"main fit V: {V0:.1f} -> {VB:.1f} V ({100*(VB/V0-1):+.1f} %)")
    print(f"E/p: {V0/(p*gap_cm):.1f}; E/p_e: {VB/(s*p*gap_cm):.1f} V/(cm Torr)")
    print(f"Paschen fit V: {P0:.1f} -> {PB:.1f} V")
    print(f"Paschen E/p, E/p_e: {P0/p/gap_cm:.1f}, "
          f"{PB/s/p/gap_cm:.1f} V/(cm Torr)")
    print(f"V with ionization delay: {T0:.1f} -> {TB:.1f} V")
    print(f"collision frequency from zero-field drift = {nu:.3e} 1/s; B = {1000*B:.1f} mT")
    print(f"kinetic alpha: {free['alpha']:.3f} -> {mag['alpha']:.3f} 1/cm")
    print(f"kinetic alpha at p_e, B=0: {equivalent['alpha']:.3f} 1/cm")
    print(f"fit alpha at V0: {alpha_fit(V0/gap_cm,p,main_fit):.3f} -> "
          f"{alpha_fit(V0/gap_cm,s*p,main_fit):.3f} 1/cm")
    print(f"mean energy: {free['mean']:.2f} -> {mag['mean']:.2f} eV")
    print(f"excitation per ion: {free['exc']:.2f} -> {mag['exc']:.2f} eV")
    print(f"energy per ion pair: {E/100/free['alpha']:.2f} -> "
          f"{E/100/mag['alpha']:.2f} eV")
    print(f"alpha * diffusion coefficient / drift velocity: {free['gradient']:.3f} -> {mag['gradient']:.3f}")
    print(f"alpha change on coarse grid = {100*grid_change:.2f} %")
    print(f"collisionless return to cathode, 0 and 3 eV: {back0:.4f}, {back3:.4f}")
    print(f"V in B with 3 eV collisionless return loss = {VR:.1f} V")
    if sign < 0:
        needed = alpha_fit(V0/gap_cm, s*p, main_fit) * gap_cm
        gamma_cancel = 1 / np.expm1(needed)
        assert abs(voltage_root(s*p, main_fit, gamma_cancel)/V0-1) < 1e-7
        assert max(back0, back3) < 1 - gamma_cancel/gamma
        print(f"gamma in B that cancels lowering = {gamma_cancel:.5f}")

print(f"ionization threshold used = {U_ion:.1f} eV")
print("checks complete")
```

Printed output:

```
gap 1.0 cm; gas 300 K; gamma 0.01
ln(1+1/gamma) = 4.6151; pressure factor = 1.4142
main fit C, D, n: 29.2 26.6 0.5 (cm, Torr, V units)
Paschen fit C, D, n: 12.0 180.0 1.0 (cm, Torr, V units)
main: minimum 1.168, crossing 0.987 Torr cm
main: largest gamma for lowering at 0.5 = 0.1068
Paschen: minimum 1.045, crossing 0.888 Torr cm
Paschen: largest gamma for lowering at 0.5 = 0.0803
sideways drift across gap for constant nu at h=1: 1.00 cm
--- pd = 0.5 Torr cm, p = 0.5 Torr ---
effective pd = 0.7071 Torr cm
main fit V: 266.7 -> 222.9 V (-16.4 %)
E/p: 533.5; E/p_e: 315.2 V/(cm Torr)
Paschen fit V: 343.0 -> 209.0 V
Paschen E/p, E/p_e: 685.9, 295.6 V/(cm Torr)
V with ionization delay: 294.3 -> 244.2 V
collision frequency from zero-field drift = 4.753e+09 1/s; B = 27.0 mT
kinetic alpha: 5.672 -> 6.399 1/cm
kinetic alpha at p_e, B=0: 6.306 1/cm
fit alpha at V0: 4.615 -> 5.249 1/cm
mean energy: 23.82 -> 16.67 eV
excitation per ion: 7.41 -> 9.21 eV
energy per ion pair: 47.03 -> 41.68 eV
alpha * diffusion coefficient / drift velocity: 0.370 -> 0.267
alpha change on coarse grid = 0.03 %
collisionless return to cathode, 0 and 3 eV: 0.0555, 0.0198
V in B with 3 eV collisionless return loss = 224.2 V
gamma in B that cancels lowering = 0.00528
--- pd = 5.0 Torr cm, p = 5.0 Torr ---
effective pd = 7.0711 Torr cm
main fit V: 296.5 -> 346.3 V (+16.8 %)
E/p: 59.3; E/p_e: 49.0 V/(cm Torr)
Paschen fit V: 350.9 -> 437.1 V
Paschen E/p, E/p_e: 70.2, 61.8 V/(cm Torr)
V with ionization delay: 305.8 -> 354.8 V
collision frequency from zero-field drift = 3.888e+10 1/s; B = 221.1 mT
kinetic alpha: 5.077 -> 4.478 1/cm
kinetic alpha at p_e, B=0: 3.960 1/cm
fit alpha at V0: 4.615 -> 3.395 1/cm
mean energy: 7.66 -> 5.03 eV
excitation per ion: 34.94 -> 45.39 eV
energy per ion pair: 58.40 -> 66.22 eV
alpha * diffusion coefficient / drift velocity: 0.157 -> 0.057
alpha change on coarse grid = 0.02 %
collisionless return to cathode, 0 and 3 eV: 0.9695, 0.4358
V in B with 3 eV collisionless return loss = 368.5 V
ionization threshold used = 15.8 eV
checks complete
```
